# Two-Photon Jaynes–Cummings Revivals with Stark Shifts from a Ladder Atom: a numerical check

```python
"""
Two-photon Jaynes-Cummings model from a ladder atom g, i, e in one mode.
Result under test: for a far-detuned middle level and |delta| << |Delta|,
the outer levels approximately obey
  H_eff = delta|e><e| - s1 a^+a|g><g| - s2 a a^+|e><e| - lam(a^2|e><g| + h.c.)
in the frame of the conserved excitation number, with
  s1 = g1^2/Delta, s2 = g2^2/Delta, lam = g1 g2/Delta, A = s1 + s2.
At delta = 0 its Rabi frequencies are exactly linear in photon number n,
so the revival envelope has period 2 pi/A.
g1, g2: couplings g-i and i-e; Delta: one-photon detuning of i;
delta: two-photon detuning of e; nbar: mean photon number.
In the example, frequencies are divided by 2 pi and given in kHz; times in us.
"""
import numpy as np
import sympy as sp
from scipy.linalg import expm
from scipy.stats import poisson

RAD = 2 * np.pi * 1e-3          # radians per (kHz us)


def ladder_block(n, g1, g2, Delta, delta=0.0):
    """Basis |e,n>, |i,n+1>, |g,n+2>."""
    u, v = g2 * np.sqrt(n + 1), g1 * np.sqrt(n + 2)
    return np.array([[delta, u, 0], [u, Delta, v], [0, v, 0]], float)


def effective_block(n, g1, g2, Delta, delta=0.0):
    """Basis |e,n>, |g,n+2>."""
    c = -g1 * g2 * np.sqrt((n + 1) * (n + 2)) / Delta
    return np.array([[delta - g2**2 * (n + 1) / Delta, c],
                     [c, -g1**2 * (n + 2) / Delta]])


def gaps(block, ns, *args):
    """Splitting of the two lowest levels, by diagonalization."""
    ev = np.array([np.linalg.eigvalsh(block(n, *args)) for n in ns])
    return ev[:, 1] - ev[:, 0]


# ---- elimination: compare every matrix element with the exact projection ----
def elimination_error(Delta):
    delta = 3.0 / Delta
    ev, vec = np.linalg.eigh(ladder_block(3, 1.0, 2.0, Delta, delta))
    left, _, right = np.linalg.svd(vec[[0, 2], :2])
    w = left @ right
    projected = w @ np.diag(ev[:2]) @ w.T
    return np.abs(projected - effective_block(3, 1.0, 2.0, Delta, delta)).max()


elim_ratio = elimination_error(200.0) / elimination_error(400.0)
assert 7.5 < elim_ratio < 8.5     # remainder falls as the cube of 1/Delta

# ---- completed square for the Rabi frequency ----
a1, a2, d, m = sp.symbols("a1 a2 d m", positive=True)
mat = sp.Matrix([[d - a2 * (m + 1), -sp.sqrt(a1 * a2 * (m + 1) * (m + 2))],
                 [-sp.sqrt(a1 * a2 * (m + 1) * (m + 2)), -a1 * (m + 2)]])
As, Bs = a1 + a2, a1 - a2
square = (As**2 * (m + sp.Rational(3, 2) + Bs * (As + 2 * d) / (2 * As**2))**2
          + 4 * a1 * a2 * d * (d + As) / As**2)
assert sp.simplify(mat.trace()**2 - 4 * mat.det() - square) == 0
few = np.arange(12)
for det in (0.0, -5.0 / 50.0):   # delta = 0 and delta = -A
    assert np.abs(np.diff(gaps(effective_block, few, 1., 2., 50., det), 2)
                  ).max() < 1e-12
assert np.abs(np.diff(gaps(effective_block, few, 1., 2., 50., 0.1), 2)
              ).max() > 1e-4

# ---- unreduced ladder at delta = 0 ----
S_few = (few + 2) + 4 * (few + 1)
assert np.allclose(gaps(ladder_block, few, 1., 2., 15.),
                   (np.sqrt(15.**2 + 4 * S_few) - 15.) / 2, atol=1e-11)
root = np.sqrt(15.**2 + 4 * S_few[5])
for t in (0.07, 0.19, 1.3):
    p_mid = abs(expm(-1j * t * ladder_block(5, 1., 2., 15.))[1, 0])**2
    assert abs(p_mid - 4 * 4 * 6 / root**2 * np.sin(root * t / 2)**2) < 1e-11
# equal couplings: the first revival is inverted
flip = abs(expm(-1j * np.pi * effective_block(4, 1., 1., 1.))[0, 0])**2
assert abs(flip - 1 / 11**2) < 1e-11


# ---- height of a revival for curved frequencies ----
def envelope_peak(freq, nbar, t_rev, width=0.05):
    ns = np.arange(len(freq))
    ts = np.linspace(1 - width, 1 + width, 2001) * t_rev
    return np.abs(poisson.pmf(ns, nbar) @ np.exp(1j * np.outer(freq, ts))).max()


def height(kappa):
    return (1 + kappa**2)**-0.25


big, many = 400, np.arange(650)
jc_freq = np.array([np.ptp(np.linalg.eigvalsh([[0, np.sqrt(n + 1)],
                                             [np.sqrt(n + 1), 0]]))
                    for n in many])
jc_peak = envelope_peak(jc_freq, big, 2 * np.pi * np.sqrt(big + 1))
assert abs(jc_peak - height(np.pi)) < 0.02
S_big = (big + 2) + 4 * (big + 1)
den = 150.**2 + 4 * S_big
peak = envelope_peak(gaps(ladder_block, many, 1., 2., 150.), big,
                     2 * np.pi * np.sqrt(den) / 5)
assert abs(peak - height(4 * np.pi * big * 5 / den)) < 0.02


def curvature_data(nbar, s1, s2, delta):
    """Frequency and its slope in n at mean n, and kappa for the first revival."""
    A, B = s1 + s2, s1 - s2
    X = nbar + 1.5 + B * (A + 2 * delta) / (2 * A**2)
    C = 4 * s1 * s2 * delta * (delta + A) / A**2
    om = np.sqrt(A**2 * X**2 + C)
    return om, A**2 * X / om, 2 * np.pi * nbar * abs(C) / (om**2 * X)


_, slope, kap = curvature_data(big, 0.5, 2.0, 500.0)
peak = envelope_peak(gaps(effective_block, many, np.sqrt(.5), np.sqrt(2.), 1.,
                          500.), big, 2 * np.pi / slope)
assert abs(peak - height(kap)) < 0.02

# ---- worked example: atom-field evolution in the laboratory frame, ----
# ---- within the rotating-wave approximation ("full" below) ----
g1, g2, Delta, omega, nbar = 100.0, 200.0, 20000.0, 5.0e7, 10
NF = 45
ns = np.arange(NF)
pn = poisson.pmf(ns, nbar)


def full_pe(times, Delta, delta=0.0):
    a = np.diag(np.sqrt(np.arange(1, NF)), 1)
    num, one = np.diag(np.arange(NF)), np.eye(NF)

    def flip_op(i, j):
        op = np.zeros((3, 3))
        op[i, j] = 1
        return op
    # atomic order g, i, e
    V = g1 * np.kron(flip_op(1, 0), a) + g2 * np.kron(flip_op(2, 1), a)
    H = (omega * np.kron(np.eye(3), num) + V + V.T
         + (omega + Delta) * np.kron(flip_op(1, 1), one)
         + (2 * omega + delta) * np.kron(flip_op(2, 2), one))
    start = np.zeros(3 * NF)
    start[2 * NF:] = np.sqrt(pn)
    ev, vec = np.linalg.eigh(H)
    coef = (vec.T @ start)[:, None] * np.exp(-1j * RAD * np.outer(ev, times))
    return (np.abs(vec[2 * NF:] @ coef)**2).sum(axis=0)


def effective_pe(times, Delta, delta=0.0):
    s1, s2 = g1**2 / Delta, g2**2 / Delta
    q = 4 * s1 * s2 * (ns + 1) * (ns + 2)
    om2 = (delta + s1 * (ns + 2) - s2 * (ns + 1))**2 + q
    osc = np.sin(RAD * np.outer(np.sqrt(om2), times) / 2)**2
    return 1 - (pn * q / om2) @ osc


s1, s2, lam = g1**2 / Delta, g2**2 / Delta, g1 * g2 / Delta
A = s1 + s2
T = 2 * np.pi / (RAD * A)
T_nostark = np.pi / (RAD * lam)
S_mean = g1**2 * (nbar + 2) + g2**2 * (nbar + 1)
T_exact = T * np.sqrt(1 + 4 * S_mean / Delta**2)
delta_c = s2 * (nbar + 1) - s1 * (nbar + 2)

errors = []
for det in (0.0, delta_c):
    ts = np.linspace(0, 1.2 * T, 3001)
    e1 = np.abs(full_pe(ts, Delta, det) - effective_pe(ts, Delta, det)).max()
    e2 = np.abs(full_pe(2 * ts, 2 * Delta, det / 2)
                - effective_pe(2 * ts, 2 * Delta, det / 2)).max()
    assert e1 < 0.1 and 3 < e1 / e2 < 5   # error falls as 1/Delta^2
    errors.append((e1, e2))

# closed form of the collapse and revival sum
ts = np.linspace(0, 3 * T, 777)
freq_eff = gaps(effective_block, ns, g1, g2, Delta)
direct = pn @ np.cos(RAD * np.outer(freq_eff, ts))
closed = (np.exp(-nbar * (1 - np.cos(RAD * A * ts)))
          * np.cos(RAD * (2 * s1 + s2) * ts + nbar * np.sin(RAD * A * ts)))
assert np.abs(direct - closed).max() < 1e-9

M_mean = pn @ (4 * lam**2 * (ns + 1) * (ns + 2) / freq_eff**2)
ts = np.linspace(0, 2100, 9001)
pe = full_pe(ts, Delta)
plateau = pe[(ts > 150) & (ts < 250)].mean()
assert abs(plateau - (1 - M_mean / 2)) < 0.01
win = (ts > 0.5 * T) & (ts < 1.5 * T)
weight = (pe[win] - plateau)**2
T_seen = (weight @ ts[win]) / weight.sum()
assert abs(T_seen - T_exact) < 0.5 and abs(T_seen - T_nostark) > 50

ks = np.arange(1, 6)
pe_k_formula = 1 - M_mean * np.sin(np.pi * ks * s1 / A)**2
assert np.allclose(pe_k_formula, effective_pe(ks * T, Delta), atol=1e-9)
pe_k_full = full_pe(ks * T, Delta)

freq_full = gaps(ladder_block, ns, g1, g2, Delta)
freq_nostark = 2 * lam * np.sqrt((ns + 1) * (ns + 2))
x = ns[10] + 1.5
assert abs(freq_nostark[10] - 2 * lam * (x - 1 / (8 * x))) < 2 * lam / (100 * x**3)

om_c, slope_c, kappa_c = curvature_data(nbar, s1, s2, delta_c)
T_c = 2 * np.pi / (RAD * slope_c)
freq_c = gaps(effective_block, ns, g1, g2, Delta, delta_c)
peak_c = envelope_peak(RAD * freq_c, nbar, T_c, 0.2)
peak_1 = envelope_peak(RAD * freq_full, nbar, T_exact)
peak_5 = envelope_peak(RAD * freq_full, nbar, 5 * T_exact, 0.02)
kappa_1 = 4 * np.pi * nbar * Delta * A / (Delta**2 + 4 * S_mean)
assert peak_c < 0.7 * peak_5

print("Frequencies below are divided by 2 pi")
print(f"g1, g2 = {g1:.0f}, {g2:.0f} kHz; Delta = {Delta:.0f} kHz")
print(f"mode frequency = {omega:.1e} kHz; mean photon number = {nbar}")
print(f"s1, s2 = {s1:.3f}, {s2:.3f} kHz; lambda = {lam:.3f} kHz")
print(f"A = {A:.3f} kHz; s1/A = {s1 / A:.3f}")
print(f"S/Delta^2 at mean n = {S_mean / Delta**2:.5f}")
print(f"largest middle-level population from |e,n=10> = "
      f"{4 * g2**2 * (nbar + 1) / (Delta**2 + 4 * S_mean):.5f}")
print("Rabi frequencies (kHz): n, effective, full ladder, no Stark shifts")
for n in (8, 9, 10, 11, 12):
    print(f"  {n:2d}  {freq_eff[n]:.4f}  {freq_full[n]:.4f}  {freq_nostark[n]:.4f}")
print(f"collapse time (Gaussian estimate, 1/e) = {np.sqrt(2 / nbar) / (RAD * A):.2f} us")
print(f"revival period, effective = {T:.2f} us")
print(f"revival time, corrected formula = {T_exact:.2f} us")
print(f"revival centroid, full simulation = {T_seen:.2f} us")
print(f"revival period without Stark shifts, large-n limit = {T_nostark:.2f} us")
print(f"mean oscillation weight M = {M_mean:.4f}")
print(f"plateau of P_e: effective {1 - M_mean / 2:.4f}, full {plateau:.4f}")
print("P_e at k times the effective period: k, effective, full")
for k, p, q in zip(ks, pe_k_formula, pe_k_full):
    print(f"  {k}  {p:.4f}  {q:.4f}")
print(f"full ladder: kappa of first revival = {kappa_1:.4f}")
print(f"envelope height, revivals 1 and 5 = {peak_1:.4f}, {peak_5:.4f}")
print(f"delta cancelling Stark shifts at mean n = {delta_c:.2f} kHz")
print(f"  Rabi frequency at mean n = {om_c:.3f} kHz, slope = {slope_c:.4f} kHz")
print(f"  revival time estimated from slope = {T_c:.2f} us, kappa = {kappa_c:.3f}")
print(f"  envelope maximum within 20% of it = {peak_c:.4f}")
print(f"  broad-distribution estimate = {height(kappa_c):.4f}")
print(f"one-photon model, mean n = {big}: first envelope height "
      f"{jc_peak:.4f}, estimate {height(np.pi):.4f}")
for name, (e1, e2) in zip(("delta = 0", "cancelling delta"), errors):
    print(f"max P_e error, {name}: {e1:.4f}; with Delta doubled {e2:.4f}")
print(f"elimination error ratio on doubling Delta = {elim_ratio:.3f}")
print("all good")
```

Running it gives:

```
Frequencies below are divided by 2 pi
g1, g2 = 100, 200 kHz; Delta = 20000 kHz
mode frequency = 5.0e+07 kHz; mean photon number = 10
s1, s2 = 0.500, 2.000 kHz; lambda = 1.000 kHz
A = 2.500 kHz; s1/A = 0.200
S/Delta^2 at mean n = 0.00140
largest middle-level population from |e,n=10> = 0.00438
Rabi frequencies (kHz): n, effective, full ladder, no Stark shifts
   8  23.0000  22.9736  18.9737
   9  25.5000  25.4676  20.9762
  10  28.0000  27.9609  22.9783
  11  30.5000  30.4536  24.9800
  12  33.0000  32.9457  26.9815
collapse time (Gaussian estimate, 1/e) = 28.47 us
revival period, effective = 400.00 us
revival time, corrected formula = 401.12 us
revival centroid, full simulation = 401.09 us
revival period without Stark shifts, large-n limit = 500.00 us
mean oscillation weight M = 0.6765
plateau of P_e: effective 0.6618, full 0.6601
P_e at k times the effective period: k, effective, full
  1  0.7663  0.7964
  2  0.3881  0.4352
  3  0.3881  0.3447
  4  0.7663  0.6244
  5  1.0000  0.9417
full ladder: kappa of first revival = 0.0156
envelope height, revivals 1 and 5 = 0.9999, 0.9985
delta cancelling Stark shifts at mean n = 16.00 kHz
  Rabi frequency at mean n = 22.978 kHz, slope = 2.0019 kHz
  revival time estimated from slope = 499.53 us, kappa = 3.063
  envelope maximum within 20% of it = 0.5675
  broad-distribution estimate = 0.5571
one-photon model, mean n = 400: first envelope height 0.5512, estimate 0.5507
max P_e error, delta = 0: 0.0356; with Delta doubled 0.0089
max P_e error, cancelling delta: 0.0277; with Delta doubled 0.0069
elimination error ratio on doubling Delta = 7.994
all good
```
